# Stationary Energy and the Third Extremum on the Bain Path: verification in Python

```python
# Result under test: along the Bain path (body-centred tetragonal lattice,
# one atom per primitive cell, fixed volume V) the energy E(t), t = ln(c/a),
# is stationary at c/a = 1 (bcc) and c/a = sqrt(2) (fcc) by cubic symmetry.
# With nonzero curvatures there and energy rising at both ends of the path,
# a third extremum exists. The curvature is E''(t) = (4/3) V C', with C' the
# tetragonal shear modulus at fixed volume.
# In the plane of volume-conserving strains along the cubic axes
# E = E0 + kappa rho^2/2 + gamma rho^3 cos(3 theta) + ...
# Models: "ions"  = point ions in a uniform background, energy unit
#                   Z^2 e^2/(4 pi eps0 a_ws), length unit a_ws;
#         "morse" = Morse pair potential, energy unit D, length unit r0.
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc, expit

ALPHA = 6.0
T_FCC = np.log(2.0) / 2

axis = np.arange(-14, 15)
grid = np.array(np.meshgrid(axis, axis, axis)).reshape(3, -1).T
grid = grid[np.any(grid != 0, axis=1)]
parity = grid % 2
same_parity = grid[(parity[:, 0] == parity[:, 1])
                   & (parity[:, 1] == parity[:, 2])]
even_sum = grid[grid.sum(axis=1) % 2 == 0]
# "I" = body-centred, "F" = face-centred orthogonal cell
DIRECT = {"I": same_parity / 2, "F": even_sum / 2}
RECIPROCAL = {"I": even_sum, "F": same_parity}
ATOMS = {"I": 2, "F": 4}


def energy(model, edges, centring, eta=1.0):
    """Energy per atom for a centred orthogonal cell with given edges."""
    edges = np.asarray(edges, dtype=float)
    r = np.sqrt((DIRECT[centring]**2) @ edges**2)
    if model == "morse":
        decay = np.exp(-ALPHA * (r - 1))
        return 0.5 * np.sum(decay**2 - 2 * decay)
    volume = np.prod(edges) / ATOMS[centring]
    g2 = (RECIPROCAL[centring]**2) @ (2 * np.pi / edges)**2
    real_part = np.sum(erfc(eta * r) / r)
    wave_part = 4 * np.pi / volume * np.sum(np.exp(-g2 / (4 * eta**2)) / g2)
    return 0.5 * (real_part + wave_part - 2 * eta / np.sqrt(np.pi)
                  - np.pi / (eta**2 * volume))


def bct_edges(t, volume):
    a = (2 * volume / np.exp(t))**(1 / 3)
    return np.array([a, a, a * np.exp(t)])


def slope(f, x, h=1e-3):
    return (8 * (f(x + h) - f(x - h)) - f(x + 2*h) + f(x - 2*h)) / (12 * h)


def curvature(f, x, h=2e-3):
    return (16 * (f(x + h) + f(x - h)) - f(x + 2*h) - f(x - 2*h)
            - 30 * f(x)) / (12 * h**2)


# Fixed volumes: unit Wigner-Seitz radius; fcc equilibrium for Morse
fcc_fit = minimize_scalar(
    lambda v: energy("morse", [(4 * v)**(1 / 3)] * 3, "F"),
    bounds=(0.5, 0.9), method="bounded", options={"xatol": 1e-9})
VOLUME = {"ions": 4 * np.pi / 3, "morse": fcc_fit.x}

# The Ewald energy must not depend on its splitting parameter
for t in (-0.4, 0.0, 0.2, T_FCC):
    cell = bct_edges(t, VOLUME["ions"])
    assert abs(energy("ions", cell, "I", 1.0)
               - energy("ions", cell, "I", 1.3)) < 1e-11

# Geometry: at c/a = sqrt(2) the 45-degree-rotated lattice is fcc
points = DIRECT["I"] * np.array([1, 1, np.sqrt(2)])
rotated = np.column_stack([(points[:, 0] + points[:, 1]) / np.sqrt(2),
                           (points[:, 1] - points[:, 0]) / np.sqrt(2),
                           points[:, 2]]) * np.sqrt(2)
assert np.allclose(rotated, np.rint(rotated), atol=1e-10)
assert np.all(np.rint(rotated).sum(axis=1) % 2 == 0)
near = np.linalg.norm(points, axis=1)
first_shell = int(np.sum(np.abs(near - near.min()) < 1e-9))
assert first_shell == 12
for model in VOLUME:
    cell = bct_edges(0.21, VOLUME[model])
    face_cell = cell * np.array([np.sqrt(2), np.sqrt(2), 1])
    assert abs(energy(model, cell, "I")
               - energy(model, face_cell, "F")) < 1e-10

print("Morse alpha*r0 = %.1f, D = 1, r0 = 1" % ALPHA)
print("Morse fixed volume per atom = %.6f r0^3" % VOLUME["morse"])
print("fcc nearest neighbours found = %d" % first_shell)

T_LOW, T_HIGH = np.log(0.5), np.log(2.4)
results = {}
for model, volume in VOLUME.items():
    def path(t):
        return energy(model, bct_edges(t, volume), "I")

    print("--- model: %s ---" % model)
    cubic = {}
    for name, t0, centring in (("bcc", 0.0, "I"), ("fcc", T_FCC, "F")):
        edge = (ATOMS[centring] * volume)**(1 / 3)
        first, second = slope(path, t0), curvature(path, t0)
        assert abs(first) < 1e-7

        # Separate volume-conserving shear along the cubic axes
        def shear(s):
            return energy(model, edge * np.exp([s, -s, 0]), centring)
        shear_modulus = curvature(shear, 0.0) / (4 * volume)
        assert np.isclose(second, 4 * volume * shear_modulus / 3, rtol=1e-4)

        # Angular harmonics of the energy in the strain plane
        rho = 0.02
        theta = 2 * np.pi * np.arange(12) / 12
        shifts = np.array([2 * np.pi / 3, -2 * np.pi / 3, 0])
        ring = np.array([energy(model, edge * np.exp(
            rho * np.sqrt(2 / 3) * np.cos(th + shifts)), centring)
            for th in theta])
        harmonic = [2 * np.mean(ring * np.exp(-1j * m * theta))
                    for m in range(4)]
        assert abs(harmonic[1]) < 1e-11 and abs(harmonic[2]) < 1e-11
        assert abs(harmonic[3]) > 1e-9
        gamma = harmonic[3].real / rho**3
        cubic[name] = second
        print("%s: E = %.8f, |dE/dt| = %.0e" % (name, path(t0), abs(first)))
        print("%s: E'' = %.6f, C' = %.6f, gamma = %.4f (model units)"
              % (name, second, shear_modulus, gamma))

    # All extrema in the scanned range
    scan = np.linspace(T_LOW, T_HIGH, 62)
    slopes = [slope(path, t) for t in scan]
    roots = [brentq(lambda t: slope(path, t), scan[i], scan[i + 1],
                    xtol=1e-12)
             for i in range(len(scan) - 1) if slopes[i] * slopes[i + 1] < 0]
    for t0 in (0.0, T_FCC):
        assert min(abs(t - t0) for t in roots) < 1e-6
    signs = [np.sign(curvature(path, t)) for t in roots]
    assert len(roots) == 3 and sum(signs) == 1
    assert min(path(T_LOW), path(T_HIGH)) > max(path(t) for t in roots)
    third = [t for t in roots if min(abs(t), abs(t - T_FCC)) > 1e-5][0]

    def orthorhombic(s):
        cell = bct_edges(third, volume)
        return energy(model, cell * np.exp([s, -s, 0]), "I")
    third_second = curvature(path, third)
    third_ortho = curvature(orthorhombic, 0.0)
    results[model] = (cubic, third, third_second, third_ortho)
    print("extrema for c/a from %.1f to %.1f: %d"
          % (np.exp(T_LOW), np.exp(T_HIGH), len(roots)))
    print("end energies: %.6f and %.6f (model units)"
          % (path(T_LOW), path(T_HIGH)))
    print("third extremum: c/a = %.6f, E = %.8f"
          % (np.exp(third), path(third)))
    print("third: path E'' = %.6f, orthorhombic E'' = %.6f"
          % (third_second, third_ortho))
    print("E(bcc)-E(fcc) = %.4e, E(third)-E(fcc) = %.4e"
          % (path(0.0) - path(T_FCC), path(third) - path(T_FCC)))
    if model == "ions":
        radius = 2e-10
        unit_mev = 1e3 * constants.e / (
            4 * np.pi * constants.epsilon_0 * radius)
        print("for Z = 1, a_ws = %.1f angstrom: energy unit = %.3f eV"
              % (radius * 1e10, unit_mev / 1e3))
        print("barrier from bcc = %.4f meV, from fcc = %.4f meV"
              % (unit_mev * (path(third) - path(0.0)),
                 unit_mev * (path(third) - path(T_FCC))))

# The two qualitatively different cases
cubic, third, third_second, third_ortho = results["ions"]
assert cubic["bcc"] > 0 and cubic["fcc"] > 0
assert 0 < third < T_FCC and third_second < 0
cubic, third, third_second, third_ortho = results["morse"]
assert cubic["bcc"] < 0 < cubic["fcc"]
assert third < 0 and third_second > 0 and third_ortho < 0


# Volume relaxed at zero pressure: the cubic points stay stationary
def relaxed(t):
    fit = minimize_scalar(lambda v: energy("morse", bct_edges(t, v), "I"),
                          bounds=(0.5, 0.9), method="bounded",
                          options={"xatol": 1e-9})
    return fit.fun


relaxed_slopes = [abs(slope(relaxed, t)) for t in (0.0, T_FCC)]
assert max(relaxed_slopes) < 1e-6

# Edge a held fixed instead: at bcc the slope is -P V, not zero
v0 = VOLUME["morse"]
a0 = (2 * v0)**(1 / 3)
fixed_a_slope = slope(
    lambda t: energy("morse", [a0, a0, a0 * np.exp(t)], "I"), 0.0)
pressure = -slope(lambda v: energy("morse", bct_edges(0.0, v), "I"), v0)
assert np.isclose(fixed_a_slope, -pressure * v0, rtol=1e-5)
assert abs(fixed_a_slope) > 1e-2
print("--- constraints and quantum test ---")
print("Morse relaxed volume: largest cubic |slope| = %.0e D"
      % max(relaxed_slopes))
print("Morse bcc, a held fixed: slope = %.5f D, -PV = %.5f D"
      % (fixed_a_slope, -pressure * v0))

# Quantum energy: tight-binding s band, free energy at fixed electron number.
# Hopping -exp(-2.5 (r^2 - 1)), volume 1 per atom, k mesh fixed to the lattice.
MESH, ELECTRONS, KT = 8, 1.2, 0.3
m_axis = np.arange(-5, 6)
cells = np.array(np.meshgrid(m_axis, m_axis, m_axis)).reshape(3, -1).T
cells = cells[np.any(cells != 0, axis=1)]
primitive = 0.5 * np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
k_axis = np.arange(MESH)
k_index = np.array(np.meshgrid(k_axis, k_axis, k_axis)).reshape(3, -1).T
phases = np.cos(2 * np.pi * (k_index @ cells.T) / MESH)


def band_free_energy(t):
    r2 = ((cells @ primitive)**2) @ bct_edges(t, 1.0)**2
    levels = -phases @ np.exp(-2.5 * (r2 - 1))
    mu = brentq(lambda m: 2 * np.mean(expit((m - levels) / KT)) - ELECTRONS,
                levels.min() - 20, levels.max() + 20, xtol=1e-12)
    return (ELECTRONS * mu
            - 2 * KT * np.mean(np.logaddexp(0, (mu - levels) / KT)))


band_cubic = [abs(slope(band_free_energy, t)) for t in (0.0, T_FCC)]
band_other = max(abs(slope(band_free_energy, t))
                 for t in (-0.4, -0.2, 0.15, 0.6))
assert max(band_cubic) < 1e-6
assert band_other > 1e-3
print("band model: %.1f electrons per atom, kT = %.1f hopping units"
      % (ELECTRONS, KT))
print("band free energy: largest cubic |slope| = %.0e hopping units"
      % max(band_cubic))
print("band free energy: largest sampled noncubic |slope| = %.4f"
      % band_other)
print("success")
```

Printed output:

```
Morse alpha*r0 = 6.0, D = 1, r0 = 1
Morse fixed volume per atom = 0.670594 r0^3
fcc nearest neighbours found = 12
--- model: ions ---
bcc: E = -0.89592926, |dE/dt| = 2e-13
bcc: E'' = 0.032651, C' = 0.005846, gamma = -0.1584 (model units)
fcc: E = -0.89587362, |dE/dt| = 2e-13
fcc: E'' = 0.027564, C' = 0.004935, gamma = 0.1536 (model units)
extrema for c/a from 0.5 to 2.4: 3
end energies: -0.844386 and -0.872724 (model units)
third extremum: c/a = 1.208449, E = -0.89578517
third: path E'' = -0.015200, orthorhombic E'' = 0.430628
E(bcc)-E(fcc) = -5.5640e-05, E(third)-E(fcc) = 8.8443e-05
for Z = 1, a_ws = 2.0 angstrom: energy unit = 7.200 eV
barrier from bcc = 1.0374 meV, from fcc = 0.6368 meV
--- model: morse ---
bcc: E = -6.60582342, |dE/dt| = 2e-10
bcc: E'' = -5.813901, C' = -6.502332, gamma = -26.2316 (model units)
fcc: E = -6.89223905, |dE/dt| = 8e-11
fcc: E'' = 20.593916, C' = 23.032463, gamma = 53.2063 (model units)
extrema for c/a from 0.5 to 2.4: 3
end energies: 21.201539 and 0.706781 (model units)
third extremum: c/a = 0.914322, E = -6.61498868
third: path E'' = 7.963068, orthorhombic E'' = -35.273111
E(bcc)-E(fcc) = 2.8642e-01, E(third)-E(fcc) = 2.7725e-01
--- constraints and quantum test ---
Morse relaxed volume: largest cubic |slope| = 4e-10 D
Morse bcc, a held fixed: slope = -0.84531 D, -PV = -0.84531 D
band model: 1.2 electrons per atom, kT = 0.3 hopping units
band free energy: largest cubic |slope| = 5e-11 hopping units
band free energy: largest sampled noncubic |slope| = 3.0084
success
```
